**Quadratic Stark shift of an inversion-symmetric defect**

The program tests $h\nu(F)=h\nu(0)-\tfrac12(\alpha_e-\alpha_g)F^2+O(F^4)$, where $F$ is the local field and $\alpha_g$, $\alpha_e$ are the static polarisabilities of the lower and upper optical levels. Its main example is a one-electron, frozen-lattice model of the F$_2^+$ centre in CaF$_2$. Along three axes it asserts that the line energy is even in the field, and that its curvature and the induced dipoles agree with sums over states. It also asserts that displacing one calcium ion produces the linear slope given by the dipole difference, and that a stray field produces the slope $-(\alpha_e-\alpha_g)F_0$. Separate models test a degenerate level of one parity, the lattice part of the polarisability, and the change in a double well from a shift quadratic in the field to one linear in its magnitude $|F|$. With the main basis the output gives a polarisability difference of about $0.38\times10^{-39}$ C m²/V along the vacancy pair and a shift of about $-2.8$ GHz at 1 MV/cm. The same model on a converged real-space grid gives $0.47\times10^{-39}$ C m²/V and $-3.6$ GHz. The output also shows that the difference rises by about 10 per cent in the larger basis tried and by about 20 per cent with the smaller calcium core radius. For the motion of two nearby calcium ions it prints $-2.4$ GHz, an estimate that drives them with their bare charges. With the model's effective charges, which include the electron's response to the ions, this lattice part is about $-1.7$ GHz, roughly half the converged electronic shift.

## Program and output

```python
"""
Result under test: for a defect at an inversion centre with nondegenerate levels
g (lower) and e (upper), the optical line moves in a local field F as
    h nu(F) = h nu(0) - (1/2) (alpha_e - alpha_g) F^2 + O(F^4),
with no linear term.  alpha_a is the static polarisability of level a.
Example: F2+ centre in CaF2 (one electron, two adjacent fluorine vacancies).
One-electron model, frozen ideal lattice: F- are point charges, Ca2+ are charges
softened as erf(r/core)/r.  Atomic units inside unless a name says otherwise.
The electron has charge -1, so the field term -F.d equals +F.r.
"""
from collections import defaultdict
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal
from pyscf import gto, df

BOHR_NM = sc.physical_constants['Bohr radius'][0] * 1e9
HARTREE_EV = sc.physical_constants['Hartree energy in eV'][0]
HARTREE_GHZ = sc.physical_constants['hartree-hertz relationship'][0] * 1e-9
FIELD_AU = sc.physical_constants['atomic unit of electric field'][0]
POL_AU = sc.physical_constants['atomic unit of electric polarizability'][0]
MV_CM = 1e8 / FIELD_AU                  # 1 MV/cm in atomic units

# rough typical inputs for CaF2
LATTICE_NM = 0.546
CORE_NM = 0.17                          # softening length of Ca2+
EPS_STATIC = 6.8
PHONON_EV = 0.04
CA_MASS_U = 40.08
STEP = LATTICE_NM / 4 / BOHR_NM         # lattice sites are integers times this
CENTRE = np.array([2, 1, 1])            # midpoint of the two vacancies
VACANCIES = [(1, 1, 1), (3, 1, 1)]
AXES = {'100': np.array([1., 0, 0]),
        '011': np.array([0, 1., 1]) / np.sqrt(2),
        '01-1': np.array([0, 1., -1]) / np.sqrt(2)}
X_AXIS = AXES['100']


def lattice_charges(radius_nm):
    """Sum of neutral units: one F- with a quarter charge on each of 4 Ca."""
    limit = (radius_nm / (LATTICE_NM / 4)) ** 2
    m = int(np.sqrt(limit)) + 4
    odd = [k for k in range(-m, m + 1) if k % 2]
    charge = defaultdict(float)
    for site in product(odd, repeat=3):
        if sum((s - c) ** 2 for s, c in zip(site, (2, 1, 1))) > limit:
            continue
        charge[site] -= 1.0
        for shift in product((-1, 1), repeat=3):
            near = tuple(s + t for s, t in zip(site, shift))
            if sum(near) % 4 == 0:
                charge[near] += 0.25
    for site in VACANCIES:
        del charge[site]
    result = []
    for is_anion in (True, False):
        sites = [s for s in charge if (s[0] % 2 == 1) == is_anion]
        result.append(((np.array(sites) - CENTRE) * STEP,
                       np.array([charge[s] for s in sites])))
    return result


def electron_energy(mol, coords, charges, zeta):
    """Matrix of the electron's energy in Gaussian charges exp(-zeta r^2)."""
    fake = gto.fakemol_for_charges(np.asarray(coords, dtype=float), zeta)
    v = df.incore.aux_e2(mol, fake, intor='int3c2e', aosym='s1')
    return -np.einsum('ijk,k->ij', v, np.asarray(charges, dtype=float))


def orthonormalizer(overlap):
    w, u = eigh(overlap)
    keep = w > 1e-7
    return u[:, keep] / np.sqrt(w[keep])


class Centre:
    """Gaussian-basis model of the defect; H symbols only carry the basis."""

    def __init__(self, basis, radius_nm, core_nm):
        atoms = [['H', tuple((np.array(v) - CENTRE) * STEP)] for v in VACANCIES]
        self.mol = mol = gto.M(atom=atoms, basis={'H': basis}, unit='Bohr',
                               verbose=0)
        self.zeta = (BOHR_NM / core_nm) ** 2
        anions, cations = lattice_charges(radius_nm)
        self.n_ions = len(anions[1]) + len(cations[1])
        self.net_charge = anions[1].sum() + cations[1].sum() - 1
        overlap = mol.intor('int1e_ovlp')
        self.x = orthonormalizer(overlap)
        h = (mol.intor('int1e_kin') + electron_energy(mol, *anions, 1e16)
             + electron_energy(mol, *cations, self.zeta))
        self.h = self.x.T @ h @ self.x
        self.r = np.array([self.x.T @ m @ self.x for m in mol.intor('int1e_r')])
        signs = []
        for shell in range(mol.nbas):
            ang = mol.bas_angular(shell)
            signs += [(-1) ** ang] * ((2 * ang + 1) * mol.bas_nctr(shell))
        half = mol.nao // 2
        swap = np.r_[half:2 * half, 0:half]
        inversion = self.x.T @ (overlap[:, swap] * np.array(signs)) @ self.x
        self.w, self.c = eigh(self.h)
        self.parity = np.einsum('ik,ij,jk->k', self.c, inversion, self.c)
        self.g = 0
        self.e = int(np.where(self.parity < 0)[0][0])

    def along(self, axis):
        return np.einsum('k,kij->ij', axis, self.r)

    def alpha(self, level, axis):
        """Sum over states for the static polarisability."""
        d = self.c.T @ self.along(axis) @ self.c[:, level]
        others = np.arange(len(self.w)) != level
        return 2 * np.sum(d[others] ** 2 / (self.w[others] - self.w[level]))

    def line(self, field=0.0, axis=X_AXIS, extra=0.0):
        """Line energy and level dipoles from diagonalization in the field."""
        r = self.along(axis)
        w, c = eigh(self.h + extra + field * r)
        k = [int(np.argmax(abs(c.T @ self.c[:, a]))) for a in (self.g, self.e)]
        dip = [-c[:, j] @ r @ c[:, j] for j in k]
        return w[k[1]] - w[k[0]], dip[0], dip[1]

    def moved_calcium(self, sites, moves):
        """Change of the Hamiltonian when chosen Ca2+ ions are displaced."""
        old = (np.array(sites) - CENTRE) * STEP
        q = 2 * np.ones(len(sites))
        change = (electron_energy(self.mol, old + np.array(moves), q, self.zeta)
                  - electron_energy(self.mol, old, q, self.zeta))
        return self.x.T @ change @ self.x


# ---- softened Ca2+ ion alone: Gaussian integrals against a radial grid
exps = [0.4 / 2 ** k for k in range(6)]
ion = gto.M(atom='H 0 0 0', basis={'H': [[l, [a, 1.0]] for l in (0, 1)
            for a in exps]}, spin=1, verbose=0)
core = CORE_NM / BOHR_NM
xi = orthonormalizer(ion.intor('int1e_ovlp'))
h_ion = xi.T @ (ion.intor('int1e_kin') + electron_energy(
    ion, [[0, 0, 0]], [2.0], 1 / core ** 2)) @ xi
z_ion = xi.T @ ion.intor('int1e_r')[2] @ xi
ion_level = eigh(h_ion, eigvals_only=True)[0]
from scipy.special import erf
dr = 0.01
grid = dr * np.arange(1, 4001)
radial = eigh_tridiagonal(1 / dr ** 2 - 2 * erf(grid / core) / grid,
                          -0.5 / dr ** 2 * np.ones(len(grid) - 1),
                          select='i', select_range=(0, 0))[0][0]
assert abs(ion_level - radial) < 1e-3

# a threefold degenerate level of one parity: splitting is quadratic in field
def p_splitting(field):
    w = eigh(h_ion + field * z_ion, eigvals_only=True)[1:4]
    return w[2] - w[0]
assert p_splitting(0.0) < 1e-9
p_ratio = p_splitting(1e-3) / p_splitting(5e-4)
assert abs(p_ratio - 4) < 0.1

# ---- the F2+ centre
basis = ([[0, [a, 1.0]] for a in (0.3, 0.12, 0.05, 0.02)]
         + [[1, [a, 1.0]] for a in (0.3, 0.12, 0.05, 0.02)]
         + [[2, [a, 1.0]] for a in (0.12, 0.05)])
f2 = Centre(basis, 1.5, CORE_NM)
assert abs(f2.net_charge - 1) < 1e-9
assert np.all(abs(abs(f2.parity[:6]) - 1) < 1e-6)
assert f2.parity[f2.g] > 0 > f2.parity[f2.e]
gap = f2.line()[0]
spacing = min(abs(f2.w[k] - f2.w[a]) for a in (f2.g, f2.e)
              for k in range(len(f2.w)) if k != a)
assert spacing > 1e-4                   # both levels are nondegenerate

table = {}
small = 0.3 * MV_CM
for name, axis in AXES.items():
    a_g, a_e = f2.alpha(f2.g, axis), f2.alpha(f2.e, axis)
    scale = abs(a_g) + abs(a_e)
    plus, minus = f2.line(small, axis), f2.line(-small, axis)
    curvature = (plus[0] + minus[0] - 2 * gap) / small ** 2
    assert abs(plus[0] - minus[0]) < 2e-3 * scale * small ** 2
    assert abs(curvature + (a_e - a_g)) < 5e-3 * scale
    induced = [(plus[k] - minus[k]) / (2 * small) for k in (1, 2)]
    assert abs(induced[0] - a_g) < 5e-3 * scale
    assert abs(induced[1] - a_e) < 5e-3 * scale
    table[name] = (a_g, a_e, -curvature)

a_g, a_e, _ = table['100']
delta, scale = a_e - a_g, abs(a_g) + abs(a_e)
d_ge = {n: abs(f2.c[:, f2.g] @ f2.along(ax) @ f2.c[:, f2.e])
        for n, ax in AXES.items()}
mutual = -4 * d_ge['100'] ** 2 / gap
field = MV_CM
shift = f2.line(field)[0] - gap
quadratic = -0.5 * delta * field ** 2
assert abs(shift - quadratic) < 0.02 * 0.5 * scale * field ** 2

# inversion broken by moving one of the two bridging Ca ions by 0.01 nm
bridge = [(2, 2, 0), (2, 0, 2)]
odd_move = f2.moved_calcium(bridge[:1], [X_AXIS * 0.01 / BOHR_NM])
slope = (f2.line(small, extra=odd_move)[0]
         - f2.line(-small, extra=odd_move)[0]) / (2 * small)
_, dip_g, dip_e = f2.line(0.0, extra=odd_move)
assert abs(dip_e - dip_g) > 1e-4
assert abs(slope + (dip_e - dip_g)) < 0.01 * (abs(dip_e) + abs(dip_g))

# stray charge e at 10 nm, screened by the static permittivity, no local-field factor
stray = sc.e / (4 * np.pi * sc.epsilon_0 * EPS_STATIC * 1e-16) / FIELD_AU
stray_slope = (f2.line(stray + small)[0] - f2.line(stray - small)[0]) / (2 * small)
assert abs(stray_slope + delta * stray) < 0.01 * scale * stray

# motion of the bridging Ca pair: odd (driven by field) and even (relaxation)
omega = PHONON_EV * sc.e / sc.hbar
stiffness = 2 * CA_MASS_U * sc.atomic_mass * omega ** 2      # N/m
odd_nm = 4 * sc.e * 1e8 / stiffness * 1e9
pair = f2.moved_calcium(bridge, [X_AXIS * odd_nm / BOHR_NM] * 2)
lattice_shift = f2.line(field, extra=pair)[0] - f2.line(field)[0]
out = AXES['01-1'] * 0.001 / BOHR_NM
gaps = [f2.line(extra=f2.moved_calcium(bridge, [s * out, -s * out]))[0]
        for s in (1, -1)]
force = (gaps[0] - gaps[1]) * HARTREE_EV * sc.e / 2e-12      # N
relax_ev = force ** 2 / (2 * stiffness) / sc.e

# dependence on cluster, core radius and basis
variants = {'cluster 1.9 nm': Centre(basis, 1.9, CORE_NM),
            'core 0.16 nm': Centre(basis, 1.5, 0.16),
            'larger basis': Centre(basis + [[2, [0.02, 1.0]], [3, [0.08, 1.0]]],
                                   1.5, CORE_NM)}
big = variants['cluster 1.9 nm']
big_delta = big.alpha(big.e, X_AXIS) - big.alpha(big.g, X_AXIS)
assert abs(big.line()[0] - gap) * HARTREE_EV < 0.005
assert abs(big_delta - delta) < 0.01 * scale


# ---- two electronic levels of opposite parity with one odd mode (eV, nm, V)
def vibronic(split, quantum, coupling, dipole, mode_dipole, n_ph):
    a = np.diag(np.sqrt(np.arange(1, n_ph)), 1)
    q, one = (a + a.T) / np.sqrt(2), np.eye(n_ph)
    sx, sz = np.array([[0, 1.], [1, 0]]), np.diag([-1., 1.])  # order: g, e
    h0 = (np.kron(np.eye(2), quantum * np.diag(np.arange(n_ph) + 0.5))
          + split / 2 * np.kron(sz, one) + coupling * np.kron(sx, q))
    return h0, dipole * np.kron(sx, one) + mode_dipole * np.kron(np.eye(2), q)


split, quantum, coupling, dipole, mode_dipole, n_ph = 2.0, 0.04, 0.05, 0.1, 0.01, 20
h0, dip = vibronic(split, quantum, coupling, dipole, mode_dipole, n_ph)

def vibronic_line(f):
    w, c = eigh(h0 - f * dip)
    return w[np.argmax(abs(c[n_ph]))] - w[np.argmax(abs(c[0]))]
f = 0.005
vib_exact = -(vibronic_line(f) + vibronic_line(-f) - 2 * vibronic_line(0)) / f ** 2
vib_el = -4 * dipole ** 2 / split
k_g, k_e = (quantum + s * 2 * coupling ** 2 / split for s in (-1, 1))
z_g, z_e = (mode_dipole + s * 2 * coupling * dipole / split for s in (-1, 1))
vib_lat = z_e ** 2 / k_e - z_g ** 2 / k_g
assert abs(vibronic_line(f) - vibronic_line(-f)) < 1e-11
assert abs(vib_exact - vib_el - vib_lat) < 0.02 * abs(vib_exact)
assert abs(vib_exact - vib_el) > 0.1 * abs(vib_exact)

# strong coupling: double well, near-degenerate pair of opposite parity
h0w, dipw = vibronic(1.0, 0.05, 0.22, 0.1, 0.0, 60)
ww, cw = eigh(h0w)
tunnel = ww[1] - ww[0]
p_pair = abs(cw[:, 0] @ dipw @ cw[:, 1])

def well_shift(ratio):
    return eigh(h0w - ratio * tunnel / p_pair * dipw, eigvals_only=True)[0] - ww[0]
ratio_weak = well_shift(0.02) / well_shift(0.01)
ratio_strong = well_shift(10) / well_shift(5)
assert abs(ratio_weak - 4) < 0.05
assert 1.9 < ratio_strong < 2.3
pair_formula = tunnel * (0.5 - np.sqrt(0.25 + 25))
assert abs(well_shift(5) / pair_formula - 1) < 0.1

# ---- remaining neglected effects
local_factor = (EPS_STATIC + 2) / 3
barrier_ev = 1.0
wkb = 4 * np.sqrt(2 * sc.m_e) * (barrier_ev * sc.e) ** 1.5 / (3 * sc.hbar * sc.e * 1e8)
temperature = 10.0
occupation = 1 / np.expm1(PHONON_EV * sc.e / (sc.k * temperature))

pol = POL_AU * 1e39
debye = sc.e * BOHR_NM * 1e-9 / (1e-21 / sc.c)
print(f'lattice constant {LATTICE_NM} nm, Ca core length {CORE_NM} nm')
print(f'vacancy separation {LATTICE_NM / 2:.3f} nm')
print(f'ions in cluster {f2.n_ions}, net charge with electron {f2.net_charge:+.3f} e')
print(f'level of softened Ca2+ plus electron: {ion_level * HARTREE_EV:.2f} eV')
print('lowest levels above ground (eV) and parity:')
for k in range(5):
    print(f'  {k}: {(f2.w[k] - f2.w[0]) * HARTREE_EV:.3f} eV, {f2.parity[k]:+.3f}')
print(f'upper optical level is number {f2.e}')
print(f'line energy {gap * HARTREE_EV:.4f} eV = '
      f'{sc.h * sc.c / (gap * HARTREE_EV * sc.e) * 1e9:.1f} nm')
for n in AXES:
    print(f'transition dipole along [{n}]: {d_ge[n] * BOHR_NM:.4f} e nm')
print('polarisabilities in 1e-39 C m^2/V: lower, upper, difference from line')
for n, row in table.items():
    print(f'  [{n}]: {row[0] * pol:.4f}, {row[1] * pol:.4f}, {row[2] * pol:.4f}')
print(f'[100] sum-over-states difference {delta * pol:.4f} e-39 C m^2/V')
print(f'  mutual part {mutual * pol:.4f}, rest {(delta - mutual) * pol:.4f} (same unit)')
print(f'shift at local 1 MV/cm along [100]: {shift * HARTREE_GHZ:.3f} GHz'
      f' = {shift * HARTREE_EV * 1e3:.5f} meV')
print(f'  quadratic law gives {quadratic * HARTREE_GHZ:.3f} GHz')
print(f'  higher-order part {(shift - quadratic) * HARTREE_GHZ:.5f} GHz')
print(f'one Ca moved 0.01 nm: dipole change {(dip_e - dip_g) * debye:.4f} D')
print(f'  linear slope {slope * MV_CM * HARTREE_GHZ:.2f} GHz per MV/cm')
print(f'stray field of e at 10 nm: {stray / MV_CM:.4f} MV/cm')
print(f'  its linear slope {stray_slope * MV_CM * HARTREE_GHZ:.3f} GHz per MV/cm')
print(f'static permittivity {EPS_STATIC}, Lorentz factor {local_factor:.3f}, '
      f'squared {local_factor ** 2:.2f}')
print(f'phonon energy {PHONON_EV} eV, Ca pair stiffness {stiffness:.0f} N/m')
print(f'odd Ca-pair displacement at 1 MV/cm, bare ionic charges: {odd_nm:.2e} nm')
print(f'  its part of the line shift {lattice_shift * HARTREE_GHZ:.3f} GHz')
print(f'even Ca-pair relaxation energy {relax_ev:.4f} eV')
for n, v in variants.items():
    dv = v.alpha(v.e, X_AXIS) - v.alpha(v.g, X_AXIS)
    print(f'{n}: line {v.line()[0] * HARTREE_EV:.4f} eV, diff. {dv * pol:.4f} e-39 C m^2/V')
print(f'ionisation exponent at 1 MV/cm, {barrier_ev} eV triangular barrier: {wkb:.1f}')
print(f'phonon occupation at {temperature:.0f} K: {occupation:.1e}')
print(f'p level: splitting ratio on doubling field {p_ratio:.3f}')
print(f'vibronic model: split {split} eV, quantum {quantum} eV, coupling {coupling} eV')
print(f'  dipole {dipole} e nm, mode dipole {mode_dipole} e nm')
print(f'  difference (e nm^2/V): exact {vib_exact:.5f}, '
      f'electronic {vib_el:.5f}, lattice {vib_lat:.5f}')
print('double well: split 1.0 eV, quantum 0.05 eV, coupling 0.22 eV, dipole 0.1 e nm')
print(f'  tunnel splitting {tunnel * 1e3:.4f} meV, pair dipole {p_pair:.4f} e nm')
print(f'  crossover field {tunnel / p_pair * 10:.5f} MV/cm')
print(f'  shift ratio on doubling field: weak {ratio_weak:.3f}, strong {ratio_strong:.3f}')
print('no test failed')
```

Running it gives:

```
lattice constant 0.546 nm, Ca core length 0.17 nm
vacancy separation 0.273 nm
ions in cluster 1180, net charge with electron +1.000 e
level of softened Ca2+ plus electron: -11.88 eV
lowest levels above ground (eV) and parity:
  0: 0.000 eV, +1.000
  1: 3.269 eV, -1.000
  2: 5.017 eV, -1.000
  3: 5.317 eV, -1.000
  4: 6.288 eV, +1.000
upper optical level is number 1
line energy 3.2692 eV = 379.3 nm
transition dipole along [100]: 0.1068 e nm
transition dipole along [011]: 0.0000 e nm
transition dipole along [01-1]: 0.0000 e nm
polarisabilities in 1e-39 C m^2/V: lower, upper, difference from line
  [100]: 1.1199, 1.4963, 0.3764
  [011]: 0.4355, 0.5745, 0.1390
  [01-1]: 0.4852, 0.5162, 0.0311
[100] sum-over-states difference 0.3764 e-39 C m^2/V
  mutual part -2.2366, rest 2.6130 (same unit)
shift at local 1 MV/cm along [100]: -2.840 GHz = -0.01175 meV
  quadratic law gives -2.840 GHz
  higher-order part 0.00010 GHz
one Ca moved 0.01 nm: dipole change 0.2259 D
  linear slope -113.74 GHz per MV/cm
stray field of e at 10 nm: 0.0212 MV/cm
  its linear slope -0.120 GHz per MV/cm
static permittivity 6.8, Lorentz factor 2.933, squared 8.60
phonon energy 0.04 eV, Ca pair stiffness 492 N/m
odd Ca-pair displacement at 1 MV/cm, bare ionic charges: 1.30e-04 nm
  its part of the line shift -2.418 GHz
even Ca-pair relaxation energy 0.0340 eV
cluster 1.9 nm: line 3.2694 eV, diff. 0.3764 e-39 C m^2/V
core 0.16 nm: line 3.2784 eV, diff. 0.4518 e-39 C m^2/V
larger basis: line 3.2612 eV, diff. 0.4127 e-39 C m^2/V
ionisation exponent at 1 MV/cm, 1.0 eV triangular barrier: 68.3
phonon occupation at 10 K: 6.9e-21
p level: splitting ratio on doubling field 4.003
vibronic model: split 2.0 eV, quantum 0.04 eV, coupling 0.05 eV
  dipole 0.1 e nm, mode dipole 0.01 e nm
  difference (e nm^2/V): exact -0.01534, electronic -0.02000, lattice 0.00463
double well: split 1.0 eV, quantum 0.05 eV, coupling 0.22 eV, dipole 0.1 e nm
  tunnel splitting 0.0095 meV, pair dipole 0.0840 e nm
  crossover field 0.00113 MV/cm
  shift ratio on doubling field: weak 3.999, strong 2.102
no test failed
```
